# Thermal Widths of Pair Distances in a Classical Debye Solid: a program that tests the result

```python
"""
Result under test: in a classical monatomic Debye solid with one sound speed,
    sigma2(r) = 2 * u2 * (1 - Si(x)/x),   x = kD * r,   u2 = 3 T / (M wD^2)
sigma2: variance of the relative displacement of two atoms along their bond
u2:     mean-square displacement of one atom along one axis
kD, wD: Debye wavevector and Debye frequency;  M: atomic mass
T:      thermal energy (Boltzmann constant times temperature)
Atomic units are used inside; lengths are printed in angstrom.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import sici

BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
KB = sc.k / sc.e / HARTREE
AMU = sc.atomic_mass / sc.m_e


def debye_factor(x):
    return 1 - sici(x)[0] / x


def longitudinal_part(x):
    return 1 / 3 - (np.sin(x) - x * np.cos(x)) / x**3


def two_speed_variance(x, c_long, c_trans):
    """Variance in units of T / (M kD^2)."""
    a = longitudinal_part(x)
    return 6 * (a / c_long**2 + (debye_factor(x) - a) / c_trans**2)


def discrete_mode_sums(radius, xs, c_long, c_trans):
    """Explicit sum over periodic-box modes inside a sphere.

    Returns the effective radius, u2 and the variances, in T / (M kD^2).
    """
    m = np.arange(-int(radius) - 1, int(radius) + 2)
    pts = np.stack(np.meshgrid(m, m, m, indexing="ij"), -1).reshape(-1, 3)
    pts = pts[(pts**2).sum(1) <= radius**2]
    count = len(pts)
    eff = (3 * count / (4 * np.pi)) ** (1 / 3)
    q = pts[(pts**2).sum(1) > 0] / eff
    q2 = (q**2).sum(1)
    dyn = c_trans**2 * q2[:, None, None] * np.eye(3)
    dyn = dyn + (c_long**2 - c_trans**2) * q[:, :, None] * q[:, None, :]
    w2, vec = np.linalg.eigh(dyn)
    bond = np.array([0.36, 0.48, 0.80])
    weight = (np.einsum("a,nas->ns", bond, vec) ** 2 / w2).sum(1)
    u2 = (1 / w2).sum() / (3 * count)
    var = [2 * (weight * (1 - np.cos(x * (q @ bond)))).sum() / count
           for x in xs]
    return eff, u2, np.array(var)


# ---- fcc crystal with nearest-neighbour springs (spring constant 1, T = 1)
CELL = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
NEIGHBOURS = [np.array(n) for n in itertools.product((-1, 0, 1), repeat=3)
              if abs(((np.array(n) @ CELL) ** 2).sum() - 0.5) < 1e-9]
assert len(NEIGHBOURS) == 12


def spring_crystal(n, shift, bonds):
    """Zone sums for u2 and bond variances; bonds in cell coordinates."""
    f = (np.arange(n) + shift) / n
    f = np.stack(np.meshgrid(f, f, f, indexing="ij"), -1).reshape(-1, 3)
    f = f[(f**2).sum(1) > 1e-14]
    dyn = np.zeros((len(f), 3, 3))
    for nb in NEIGHBOURS:
        e = nb @ CELL * np.sqrt(2)
        phase = 1 - np.cos(2 * np.pi * (f @ nb))
        dyn += phase[:, None, None] * np.outer(e, e)
    inv = np.linalg.inv(dyn)
    u2 = np.trace(inv, axis1=1, axis2=2).sum() / (3 * n**3)
    var = []
    for b in bonds:
        e = b @ CELL
        e = e / np.linalg.norm(e)
        proj = np.einsum("a,nab,b->n", e, inv, e)
        var.append(2 * (proj * (1 - np.cos(2 * np.pi * (f @ b)))).sum() / n**3)
    return u2, np.array(var)


# ---- test: equipartition of one harmonic mode from the Boltzmann weight
w_test, t_test = 1.7, 0.6
top = quad(lambda s: s**2 * np.exp(-(w_test * s) ** 2 / (2 * t_test)), -9, 9)[0]
bot = quad(lambda s: np.exp(-(w_test * s) ** 2 / (2 * t_test)), -9, 9)[0]
assert abs(top / bot - t_test / w_test**2) < 1e-7

# ---- test: mode sum against the inverse Hessian of a finite crystal
size = 4
sites = list(itertools.product(range(size), repeat=3))
index = {s: i for i, s in enumerate(sites)}
hess = np.zeros((3 * len(sites), 3 * len(sites)))
for s in sites:
    i = index[s]
    for nb in NEIGHBOURS:
        j = index[tuple(int(v) for v in (np.array(s) + nb) % size)]
        e = nb @ CELL * np.sqrt(2)
        hess[3*i:3*i+3, 3*i:3*i+3] += np.outer(e, e)
        hess[3*i:3*i+3, 3*j:3*j+3] -= np.outer(e, e)
cov = np.linalg.pinv(hess, rcond=1e-10, hermitian=True)
test_bonds = [np.array([1, 0, 0]), np.array([1, 1, -1])]
u2_modes, var_modes = spring_crystal(size, 0.0, test_bonds)
assert abs(np.trace(cov) / len(cov) - u2_modes) < 1e-9
for b, v in zip(test_bonds, var_modes):
    j = index[tuple(int(c) for c in b % size)]
    e = b @ CELL / np.linalg.norm(b @ CELL)
    rel = (cov[:3, :3] + cov[3*j:3*j+3, 3*j:3*j+3]
           - cov[:3, 3*j:3*j+3] - cov[3*j:3*j+3, :3])
    assert abs(e @ rel @ e - v) < 1e-9

# ---- example inputs (rough typical values for fcc nickel)
a_ang, debye_ev, mass_u, temp = 3.52, 0.035, 58.69, 600.0
speed_ratio = 0.5
expansion, grueneisen, temp_ref = 1.4e-5, 2.0, 300.0
a, w_debye, mass, t = a_ang / BOHR, debye_ev / HARTREE, mass_u * AMU, KB * temp
k_debye = (6 * np.pi**2 * 4 / a**3) ** (1 / 3)
u2 = 3 * t / (mass * w_debye**2)
r_nn = a / np.sqrt(2)
x_nn = k_debye * r_nn
g_nn = debye_factor(x_nn)
var_nn = 2 * u2 * g_nn

# ---- test: the Debye sphere has the volume of the fcc Brillouin zone
zone = abs(np.linalg.det(2 * np.pi * np.linalg.inv(CELL * a)))
assert abs(4 * np.pi * k_debye**3 / 3 / zone - 1) < 1e-12

# ---- test: Debye formulas against explicit sums over discrete modes
# Sphere-surface roughness of the finite grid sets the tolerances.
xs = np.array([1.5, x_nn, 9.0])
worst = {}
for name, cl, ct in (("one speed", 1.0, 1.0), ("two speeds", 2.0, 1.0)):
    r1, s1, _ = discrete_mode_sums(18.0, xs, cl, ct)
    r2, s2, var = discrete_mode_sums(36.0, xs, cl, ct)
    # the missing uniform mode costs u2 a term inverse in the radius
    u2_limit = (r2 * s2 - r1 * s1) / (r2 - r1)
    assert abs(u2_limit / (1 / cl**2 + 2 / ct**2) - 1) < 5e-3
    if name == "one speed":
        formula = 2 * 3 * np.array([debye_factor(x) for x in xs])
        sum_factor = var[1] / 6
    else:
        formula = np.array([two_speed_variance(x, cl, ct) for x in xs])
    worst[name] = np.max(np.abs(var / formula - 1))
    assert worst[name] < 4e-3

# ---- test: limits and monotonic growth of the correlation factor
assert abs(debye_factor(0.02) / (0.02**2 / 18) - 1) < 1e-4
for x in (40.0, 75.0, 200.0):
    assert abs(debye_factor(x) - (1 - np.pi / (2 * x))) < 1.1 / x**2
assert np.all(np.diff(debye_factor(np.linspace(0.01, 60, 6000))) > 0)


# ---- quantum statistics
def quantum_variance(x, thermal):
    def integrand(y):
        occupation = 1 / np.tanh(w_debye * y / (2 * thermal))
        return y * occupation * (1 - np.sin(x * y) / (x * y))
    return 3 / (mass * w_debye) * quad(integrand, 1e-9, 1)[0]


quantum = {}
for temperature in (600.0, 300.0):
    th = KB * temperature
    classical = 6 * th / (mass * w_debye**2) * g_nn
    quantum[temperature] = quantum_variance(x_nn, th) / classical - 1
quantum_lead = (w_debye / t) ** 2 * longitudinal_part(x_nn) / (12 * g_nn)
assert abs(quantum[600.0] - quantum_lead) < 3e-4
hot = 50 * w_debye
assert abs(quantum_variance(x_nn, hot)
           / (6 * hot / (mass * w_debye**2) * g_nn) - 1) < 1e-4

# ---- true distance against projection, isotropic Gaussian displacements
node, wt = np.polynomial.hermite_e.hermegauss(14)
wt = wt / wt.sum()
gx, gy, gz = np.meshgrid(node, node, node, indexing="ij")
w3 = wt[:, None, None] * wt[None, :, None] * wt[None, None, :]
sd = np.sqrt(var_nn)
dist = np.sqrt((r_nn + sd * gx) ** 2 + (sd * gy) ** 2 + (sd * gz) ** 2)
mean_dist = (w3 * dist).sum()
geometry = (w3 * (dist - mean_dist) ** 2).sum() / var_nn - 1
assert abs(geometry / (-var_nn / r_nn**2) - 1) < 0.05

# ---- unequal sound speeds, compared at equal u2
split_u2 = speed_ratio**2 + 2
split_factor = two_speed_variance(x_nn, 1 / speed_ratio, 1.0) / (2 * split_u2)

# ---- lattice dispersion, compared at equal u2
shell_vectors = np.array([[1, 1, 0], [2, 0, 0], [2, 1, 1], [2, 2, 0]]) / 2
shell_bonds = [np.rint(v @ np.linalg.inv(CELL)).astype(int)
               for v in shell_vectors]
u2_16, _ = spring_crystal(16, 0.5, shell_bonds)
u2_32, lattice_var = spring_crystal(32, 0.5, shell_bonds)
lattice_u2 = 2 * u2_32 - u2_16      # removes the error inverse in grid size
lattice_factor = lattice_var / (2 * lattice_u2)
# equipartition: six bonds per atom share the potential energy 3T/2
assert abs(lattice_var[0] - 0.5) < 1e-3

# ---- quasi-harmonic softening between the reference and working temperature
stretch = 1 + expansion * (temp - temp_ref)
w_soft = w_debye * stretch ** (-3 * grueneisen)
k_soft = (6 * np.pi**2 * 4 / (a * stretch) ** 3) ** (1 / 3)
soft_var = 6 * t / (mass * w_soft**2) * debye_factor(k_soft * r_nn * stretch)
softening = soft_var / var_nn - 1

# ---- printed numbers
A2 = BOHR**2
print("INPUTS (rough typical values, fcc nickel)")
print(f"lattice constant: {a_ang:.2f} angstrom")
print(f"Debye energy: {debye_ev:.3f} eV")
print(f"atomic mass: {mass_u:.2f} u")
print(f"temperature: {temp:.0f} K")
print("DEBYE MODEL")
print(f"Debye energy / thermal energy: {w_debye / t:.3f}")
print(f"Debye wavevector: {k_debye / BOHR:.4f} 1/angstrom")
print(f"one-axis mean-square displacement: {u2 * A2:.5f} angstrom^2")
print(f"uncorrelated pair variance: {2 * u2 * A2:.5f} angstrom^2")
print(f"uncorrelated pair width: {np.sqrt(2 * u2 * A2):.4f} angstrom")
print(f"Si(kD r), nearest neighbours: {sici(x_nn)[0]:.4f}")
for label, s in (("1", 1), ("2", 2), ("3", 3), ("4", 4), ("far", 50)):
    r = a * np.sqrt(s / 2)
    x = k_debye * r
    g = debye_factor(x)
    v = 2 * u2 * g * A2
    print(f"shell {label}: r = {r * BOHR:.3f} angstrom, kD r = {x:.3f}")
    print(f"  factor {g:.4f}, variance {v:.5f} angstrom^2,"
          f" width {np.sqrt(v):.4f} angstrom")
print(f"nearest-neighbour variance: {var_nn:.5f} bohr^2")
x_far = k_debye * 5 * a
print(f"far-shell factor from 1 - pi/(2x): {1 - np.pi / (2 * x_far):.4f}")
print("CHECK BY EXPLICIT MODE SUMS")
print(f"nearest-neighbour factor from mode sum: {sum_factor:.4f}")
for name, dev in worst.items():
    print(f"largest relative deviation, {name}: {dev:.1e}")
print("NEGLECTED EFFECTS, nearest-neighbour variance")
print(f"quantum statistics at 600 K: {100 * quantum[600.0]:+.2f} %")
print(f"  leading-order estimate: {100 * quantum_lead:+.2f} %")
print(f"quantum statistics at 300 K: {100 * quantum[300.0]:+.2f} %")
print(f"transverse/longitudinal speed (rough): {speed_ratio:.2f}")
print(f"two-speed factor at equal u2: {split_factor:.4f}")
print(f"  change from one speed: {100 * (split_factor / g_nn - 1):+.1f} %")
for i, value in enumerate(lattice_factor, 1):
    gd = debye_factor(k_debye * a * np.sqrt(i / 2))
    print(f"spring-crystal factor, shell {i}: {value:.4f}"
          f" ({100 * (value / gd - 1):+.1f} % from Debye)")
print(f"linear expansion (rough): {expansion:.1e} 1/K")
print(f"Grueneisen parameter (rough): {grueneisen:.1f}")
print(f"softening from {temp_ref:.0f} K to {temp:.0f} K:"
      f" {100 * softening:+.1f} %")
print(f"distance instead of projection: {100 * geometry:+.2f} %")
print("success")
```

Running it gives:

```
INPUTS (rough typical values, fcc nickel)
lattice constant: 3.52 angstrom
Debye energy: 0.035 eV
atomic mass: 58.69 u
temperature: 600 K
DEBYE MODEL
Debye energy / thermal energy: 0.677
Debye wavevector: 1.7578 1/angstrom
one-axis mean-square displacement: 0.00902 angstrom^2
uncorrelated pair variance: 0.01804 angstrom^2
uncorrelated pair width: 0.1343 angstrom
Si(kD r), nearest neighbours: 1.6812
shell 1: r = 2.489 angstrom, kD r = 4.375
  factor 0.6157, variance 0.01111 angstrom^2, width 0.1054 angstrom
shell 2: r = 3.520 angstrom, kD r = 6.187
  factor 0.7707, variance 0.01390 angstrom^2, width 0.1179 angstrom
shell 3: r = 4.311 angstrom, kD r = 7.578
  factor 0.7994, variance 0.01442 angstrom^2, width 0.1201 angstrom
shell 4: r = 4.978 angstrom, kD r = 8.750
  factor 0.8114, variance 0.01464 angstrom^2, width 0.1210 angstrom
shell far: r = 17.600 angstrom, kD r = 30.937
  factor 0.9501, variance 0.01714 angstrom^2, width 0.1309 angstrom
nearest-neighbour variance: 0.03966 bohr^2
far-shell factor from 1 - pi/(2x): 0.9492
CHECK BY EXPLICIT MODE SUMS
nearest-neighbour factor from mode sum: 0.6157
largest relative deviation, one speed: 1.2e-04
largest relative deviation, two speeds: 1.6e-04
NEGLECTED EFFECTS, nearest-neighbour variance
quantum statistics at 600 K: +2.02 %
  leading-order estimate: +2.03 %
quantum statistics at 300 K: +7.96 %
transverse/longitudinal speed (rough): 0.50
two-speed factor at equal u2: 0.4937
  change from one speed: -19.8 %
spring-crystal factor, shell 1: 0.5955 (-3.3 % from Debye)
spring-crystal factor, shell 2: 0.8253 (+7.1 % from Debye)
spring-crystal factor, shell 3: 0.7839 (-1.9 % from Debye)
spring-crystal factor, shell 4: 0.7892 (-2.7 % from Debye)
linear expansion (rough): 1.4e-05 1/K
Grueneisen parameter (rough): 2.0
softening from 300 K to 600 K: +5.2 %
distance instead of projection: -0.18 %
success
```
